# Averaging over Disordered Metal Rings: h/e and h/2e Conductance Oscillations: verification in Python

```python
# RESULT UNDER TEST: averaging over disordered rings removes the h/e harmonic
# of the transmission T(flux), but leaves an h/2e harmonic made by pairs of
# time-reversed paths. Flux phase phi = 2 pi flux/(h/e).
# T_m = average over phi of T exp(-i m phi): m=1 is h/e, m=2 is h/2e.
# r_n = part of the reflection amplitude with winding number n.
# kappa = 1/decay length of the pair propagator c on a thin diffusive ring.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(2024)


def star_ring(theta_up, theta_low, phi):
    """Transmission and reflection of a one-channel ring, S_ij=2/3-delta_ij."""
    theta_up, theta_low, phi = np.broadcast_arrays(theta_up, theta_low, phi)
    back, cross = -1 / 3, 2 / 3
    up_right = np.exp(1j * (theta_up + phi))
    up_left = np.exp(1j * (theta_up - phi))
    low = np.exp(1j * theta_low)
    hop = np.zeros(phi.shape + (4, 4), complex)
    hop[..., 0, 2], hop[..., 0, 3] = back * up_left, cross * low
    hop[..., 1, 2], hop[..., 1, 3] = cross * up_left, back * low
    hop[..., 2, 0], hop[..., 2, 1] = back * up_right, cross * low
    hop[..., 3, 0], hop[..., 3, 1] = cross * up_right, back * low
    source = np.zeros(phi.shape + (4, 1), complex)
    source[..., :2, 0] = cross
    out = np.linalg.solve(np.eye(4) - hop, source)[..., 0]
    t = cross * (out[..., 0] * up_right + out[..., 1] * low)
    r = back + cross * (out[..., 2] * up_left + out[..., 3] * low)
    return abs(t) ** 2, r


n_phi = 32
phis = 2 * np.pi * np.arange(n_phi) / n_phi


def harmonics(signal):
    return np.fft.fft(signal, axis=-1) / n_phi


# One ring, then the same ring with an extra scalar phase pi in one arm
t_one, r_one = star_ring(1.0, 2.0, phis)
t_shift, _ = star_ring(1.0 + np.pi, 2.0, phis)
assert np.allclose(t_one + abs(r_one) ** 2, 1, atol=1e-10)
one, shifted = harmonics(t_one).real, harmonics(t_shift).real
assert abs(one[1] + shifted[1]) < 1e-10 and abs(one[2] - shifted[2]) < 1e-10
assert abs(one[1]) > 1e-3


def star_average(n_theta):
    grid = 2 * np.pi * np.arange(n_theta) / n_theta
    step = 2 * np.pi / n_theta
    t, _ = star_ring((grid + 0.5 * step)[:, None, None],
                     (grid + 0.25 * step)[None, :, None], phis)
    return harmonics(t.mean(axis=(0, 1))).real


star_coarse, star_mean = star_average(48), star_average(64)
assert abs(star_mean[1]) < 1e-10
assert star_mean[2] < -0.01
# narrow resonances make the phase quadrature converge slowly
assert abs(star_mean[2] - star_coarse[2]) < 0.03 * abs(star_mean[2])
leading_pair = (2 / 3) ** 6

# Disordered lattice ring; energies in units of the hopping
length, width, gamma = 40, 3, 2.0
disorder, energy_sd, n_rings = 1.8, 0.25, 3000
arm_phase = 0.8


def lattice_rings(plaquette_phase):
    n = length * width
    ham = np.zeros((n, n), complex)
    row_phase = np.exp(1j * plaquette_phase * (np.arange(width) - 1))
    for x in range(length):
        for y in range(width):
            i = x * width + y
            if y + 1 < width:
                ham[i, i + 1] = ham[i + 1, i] = -1
            if x + 1 < length:
                ham[i + width, i] = -row_phase[y]
                ham[i, i + width] = -row_phase[y].conj()
    left, right = 10 * width, 30 * width
    keep = np.r_[0:width, n - width:n, left, right]
    rhs = np.eye(n, dtype=complex)[:, keep]
    blocks = []
    for _ in range(n_rings // 200):
        mat = np.repeat(-ham[None], 200, axis=0)
        energy = rng.normal(0, energy_sd, (200, 1))
        site = rng.uniform(-disorder / 2, disorder / 2, (200, n))
        mat[:, np.arange(n), np.arange(n)] += energy - site
        mat[:, left, left] += 0.5j * gamma
        mat[:, right, right] += 0.5j * gamma
        many_rhs = np.broadcast_to(rhs, (200,) + rhs.shape)
        blocks.append(np.linalg.solve(mat, many_rhs)[:, keep, :])
    green = np.concatenate(blocks)
    refl = np.empty((n_rings, n_phi), complex)
    trans = np.empty((n_rings, n_phi))
    for k, phi in enumerate(phis):
        link = np.zeros((len(keep), len(keep)), complex)
        for y in range(width):
            link[y, width + y] = -row_phase[y] * np.exp(1j * phi)
            link[width + y, y] = link[y, width + y].conj()
        full = np.linalg.solve(np.eye(len(keep)) - green @ link, green)
        refl[:, k] = 1 - 1j * gamma * full[:, -2, -2]
        trans[:, k] = gamma ** 2 * abs(full[:, -1, -2]) ** 2
    assert np.allclose(abs(refl) ** 2 + trans, 1, atol=1e-7)
    return harmonics(refl), harmonics(trans)


r_wind, t_harm = lattice_rings(0.0)
assert np.allclose(r_wind[:, 1], r_wind[:, -1], atol=1e-7)
he, h2e = t_harm[:, 1].real, t_harm[:, 2].real
he_err, h2e_err = he.std() / n_rings ** 0.5, h2e.std() / n_rings ** 0.5
assert abs(he.mean()) < 4 * he_err
assert h2e.mean() < -5 * h2e_err
pair_term = np.mean(abs(r_wind[:, 1]) ** 2)


def group_rms(values, size):
    return np.sqrt(np.mean(values.reshape(-1, size).mean(axis=1) ** 2))


he_100, h2e_100 = group_rms(he, 100), group_rms(h2e, 100)
# only 30 groups of 100 rings: statistical error of the rms is about 13 %
assert 0.6 < he_100 / group_rms(he, 1) * 10 < 1.4

r_field, t_field = lattice_rings(arm_phase)
h2e_field = abs(t_field[:, 2].mean())
overlap = abs(np.mean(r_field[:, 1] * r_field[:, -1].conj()))
overlap /= np.sqrt(np.mean(abs(r_field[:, 1]) ** 2)
                   * np.mean(abs(r_field[:, -1]) ** 2))
assert overlap < 0.6 and h2e_field < 0.6 * abs(h2e.mean())

# Overlap of two equal Lorentzians of full width 1 (hbar = tau = 1) is 1/pi
lorentz = quad(lambda e: (0.5 / np.pi / (e * e + 0.25)) ** 2,
               -np.inf, np.inf)[0]
assert abs(lorentz - 1 / np.pi) < 1e-7

# Spin factor of a time-reversed pair: random SU(2) walk against formula
n_walk, n_step, angle = 20000, 12, 0.6
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin = np.repeat(np.eye(2, dtype=complex)[None], n_walk, axis=0)
for _ in range(n_step):
    axis = rng.normal(size=(n_walk, 3))
    axis /= np.linalg.norm(axis, axis=1)[:, None]
    turn = (np.cos(angle / 2) * np.eye(2)
            - 1j * np.sin(angle / 2) * np.einsum('ni,ijk->njk', axis, pauli))
    spin = turn @ spin
spin_walk = np.mean(np.einsum('nij,nji->n', spin, spin).real) / 2
spin_formula = (3 * ((1 + 2 * np.cos(angle)) / 3) ** n_step - 1) / 2
assert abs(spin_walk - spin_formula) < 0.025

# Silver ring: rough typical inputs, lengths in nm unless stated
circ, arm_w, arm_h = 1000.0, 40.0, 30.0
l_phi, l_spin, temp = 1000.0, 500.0, 1.0
diff, fermi_ev = 0.010, 5.5


def amp_isolated(kappa):
    return np.exp(-kappa * circ) / kappa


def amp_leads(kappa):
    a = circ / 2
    ch, sh = np.cosh(kappa * a), np.sinh(kappa * a)
    u = 2 * ch + sh
    du = a * (2 * sh + ch) - sh / kappa
    p = (u * u - 2) / 2
    root = np.sqrt(p * p - 1)
    return u * du * (p - root) / (kappa * circ * root)


def amp_grid(kappa, sink):
    """cos coefficient of the ring-averaged c by finite differences."""
    n = 200
    h = circ / n
    total = 0.0
    for theta in phis:
        m = np.diag(np.full(n, 2 / h ** 2 + kappa ** 2)).astype(complex)
        for i in range(n):
            j = (i + 1) % n
            m[j, i] -= np.exp(1j * theta / n) / h ** 2
            m[i, j] -= np.exp(-1j * theta / n) / h ** 2
        m[0, 0] += sink / h
        m[n // 2, n // 2] += sink / h
        c_mean = np.trace(np.linalg.inv(m)).real / (n * h)
        total += 2 * c_mean * np.cos(theta) / n_phi
    return total


kap_s = 1 / l_phi
kap_t = np.sqrt(1 / l_phi ** 2 + 1 / l_spin ** 2)
for kap in (kap_s, kap_t):
    assert abs(amp_grid(kap, 0.0) / amp_isolated(kap) - 1) < 0.01
    assert abs(amp_grid(kap, kap) / amp_leads(kap) - 1) < 0.01


def amp_spin(extra):
    return (1.5 * amp_leads(np.sqrt(kap_t ** 2 + extra))
            - 0.5 * amp_leads(np.sqrt(kap_s ** 2 + extra)))


area = circ ** 2 / (4 * np.pi) * 1e-18
period_he = sc.h / sc.e / area


def field_rate(field):
    return (sc.e * field * arm_w * 1e-9 / sc.hbar) ** 2 / 3 * 1e-18


# Lowest transverse eigenvalue in the arm against the field-rate formula
ny = 200
hy = arm_w / ny
ypos = (np.arange(ny) + 0.5) * hy - arm_w / 2
lap = np.diag(np.r_[1, np.full(ny - 2, 2), 1.0]) / hy ** 2
lap -= (np.eye(ny, k=1) + np.eye(ny, k=-1)) / hy ** 2
slope = 2 * sc.e * period_he / sc.hbar * 1e-18
lowest = np.linalg.eigvalsh(lap + np.diag((slope * ypos) ** 2))[0]
assert abs(lowest / field_rate(period_he) - 1) < 0.02

k_f = np.sqrt(2 * sc.m_e * fermi_ev * sc.e) / sc.hbar
v_f = sc.hbar * k_f / sc.m_e
dos = sc.m_e * k_f / (np.pi ** 2 * sc.hbar ** 2)
rho = 1 / (sc.e ** 2 * dos * diff)
cross_section = arm_w * arm_h * 1e-18
res = rho * circ * 1e-9 / (4 * cross_section)
mfp = 3 * diff / v_f * 1e9
channels = k_f ** 2 * cross_section / (4 * np.pi)
l_thermal = np.sqrt(sc.hbar * diff / (sc.k * temp)) * 1e9
quantum = sc.e ** 2 / sc.h
dg_no_spin = -16 / circ * amp_leads(kap_s)
dg_isolated = -16 / circ * amp_isolated(kap_s)
dg_spin = -16 / circ * amp_spin(0.0)
rel_h2e = abs(res * quantum * dg_spin)
rel_he = res * quantum * min(1.0, l_thermal / (circ / 2))
damp_1 = amp_spin(field_rate(period_he / 2)) / amp_spin(0.0)
damp_4 = amp_spin(field_rate(2 * period_he)) / amp_spin(0.0)
assert mfp < arm_w and channels * mfp > 10 * circ

print("ONE-CHANNEL RING (T_m dimensionless; cos amplitude is 2 T_m)")
print(f"arm phases 1, 2 rad: T_1 = {one[1]:.4f}, T_2 = {one[2]:.4f}")
print(f"upper arm + pi:      T_1 = {shifted[1]:.4f}, T_2 = {shifted[2]:.4f}")
print(f"phase average: |T_1| = {abs(star_mean[1]):.1e}")
print(f"phase average: T_2 = {star_mean[2]:.3f}")
print(f"shortest reversed pair alone, (2/3)^6 = {leading_pair:.4f}")
print("LATTICE RINGS (energies in units of hopping)")
print(f"length {length}, width {width} sites, rings {n_rings}")
print(f"disorder width {disorder}, energy offset sd {energy_sd}")
print(f"contact width Gamma = {gamma}")
print(f"mean T_1 = {he.mean():.5f} +- {he_err:.5f}")
print(f"mean T_2 = {h2e.mean():.5f} +- {h2e_err:.5f}")
print(f"mean |r_1|^2 = {pair_term:.5f}")
print(f"rms T_1: 1 ring {group_rms(he, 1):.4f}, mean of 100 {he_100:.4f}")
print(f"rms T_2: 1 ring {group_rms(h2e, 1):.4f}, mean of 100 {h2e_100:.4f}")
print(f"field in arms, phase per plaquette = {arm_phase} rad")
print(f"with field: |mean T_2| = {h2e_field:.5f}")
print(f"with field: overlap of r_1 and r_-1 = {overlap:.3f} (1 without)")
print(f"spin factor: walk {spin_walk:.3f}, formula {spin_formula:.3f}")
print("SILVER RING (rough typical inputs)")
print(f"circumference {circ:.0f} nm, arm {arm_w:.0f} x {arm_h:.0f} nm")
print(f"temperature {temp:.1f} K, diffusion constant {diff*1e4:.0f} cm2/s")
print(f"dephasing length {l_phi:.0f} nm, triplet length {l_spin:.0f} nm")
print(f"Fermi energy {fermi_ev} eV, wavelength {2e9*np.pi/k_f:.2f} nm")
print(f"mean free path {mfp:.1f} nm, channels per arm {channels:.0f}")
print(f"localization scale, channels x path = {channels*mfp/1e3:.0f} um")
print(f"resistivity {rho*1e8:.2f} uOhm cm, ring resistance {res:.2f} Ohm")
print(f"field period: h/e {period_he*1e3:.1f} mT, "
      f"h/2e {period_he*500:.1f} mT")
print("h/2e cos coefficient of ring conductance, in e^2/h:")
print(f"  no leads, no spin-orbit   {dg_isolated:.2f}")
print(f"  leads, no spin-orbit      {dg_no_spin:.2f}")
print(f"  leads and spin-orbit      {dg_spin:.2f}")
print(f"h/2e resistance amplitude of arms / ring resistance = {rel_h2e:.2e}")
print(f"h/e estimate, 1 ring = {rel_he:.1e}")
print(f"h/e estimate, 1000 rings = {rel_he/np.sqrt(1000):.1e}")
print(f"rings for equal h/e and h/2e, estimate = {(rel_he/rel_h2e)**2:.1f}")
print(f"thermal length = {l_thermal:.0f} nm")
print(f"arms, no Zeeman: h/2e left after 1 h/2e field period = {damp_1:.2f}")
print(f"arms, no Zeeman: h/2e left after 4 h/2e field periods = {damp_4:.2f}")
print("every check passed")
```

Printed output:

```
ONE-CHANNEL RING (T_m dimensionless; cos amplitude is 2 T_m)
arm phases 1, 2 rad: T_1 = -0.0127, T_2 = -0.1118
upper arm + pi:      T_1 = 0.0127, T_2 = -0.1118
phase average: |T_1| = 1.1e-17
phase average: T_2 = -0.073
shortest reversed pair alone, (2/3)^6 = 0.0878
LATTICE RINGS (energies in units of hopping)
length 40, width 3 sites, rings 3000
disorder width 1.8, energy offset sd 0.25
contact width Gamma = 2.0
mean T_1 = 0.00284 +- 0.00169
mean T_2 = -0.01586 +- 0.00085
mean |r_1|^2 = 0.04318
rms T_1: 1 ring 0.0927, mean of 100 0.0102
rms T_2: 1 ring 0.0493, mean of 100 0.0164
field in arms, phase per plaquette = 0.8 rad
with field: |mean T_2| = 0.00020
with field: overlap of r_1 and r_-1 = 0.032 (1 without)
spin factor: walk -0.160, formula -0.160
SILVER RING (rough typical inputs)
circumference 1000 nm, arm 40 x 30 nm
temperature 1.0 K, diffusion constant 100 cm2/s
dephasing length 1000 nm, triplet length 500 nm
Fermi energy 5.5 eV, wavelength 0.52 nm
mean free path 21.6 nm, channels per arm 13785
localization scale, channels x path = 297 um
resistivity 3.91 uOhm cm, ring resistance 8.14 Ohm
field period: h/e 52.0 mT, h/2e 26.0 mT
h/2e cos coefficient of ring conductance, in e^2/h:
  no leads, no spin-orbit   -5.89
  leads, no spin-orbit      -1.70
  leads and spin-orbit      0.46
h/2e resistance amplitude of arms / ring resistance = 1.45e-04
h/e estimate, 1 ring = 1.7e-04
h/e estimate, 1000 rings = 5.5e-06
rings for equal h/e and h/2e, estimate = 1.4
thermal length = 276 nm
arms, no Zeeman: h/2e left after 1 h/2e field period = 0.36
arms, no Zeeman: h/2e left after 4 h/2e field periods = -0.03
every check passed
```
